The Casimir hyperfine factor for phosphorus and bismuth donors

**Problem**

The magnetic resonance of a donor in silicon is split by the coupling A I·S between the donor electron and the donor nucleus. For an s-like electron, nonrelativistic theory makes A proportional to the electron density at the nucleus, |ψ(0)|². Near a heavy nucleus, however, the electron is fast and must be described by the Dirac equation.

Take a nucleus of charge Z that is a point, carries a point magnetic dipole μ, and binds the electron so weakly that the binding energy may be set to zero near the nucleus. Let the Dirac and Schrödinger wave functions have the same amplitude far outside. By what factor F does the Dirac coupling exceed the Schrödinger one, for phosphorus (Z = 15) and for bismuth (Z = 83)? What does F do to the electron density inferred from a measured A?

Hartree atomic units are used, with c = 1/α = 137.036, and in Gaussian form for magnetism, so that the Bohr magneton is 1/(2c). Two symbols recur:

ζ = Zα,  ρ = √(1 − ζ²).

**The quantity to compare**

For an s electron with spin state χ, write the Dirac spinor as

ψ = (4π)^(−1/2) r⁻¹ ( P χ , −i Q σ_r χ ),  σ_r = σ·r̂.

A bound state has ∫(P² + Q²)dr = 1. Let E be the energy without the rest energy c². The Dirac equation couples the two components through cσ·p. Since σ·p f(r)χ = −i f′σ_rχ and σ·p g(r)σ_rχ = −i(g′ + 2g/r)χ, it becomes

P′ = P/r + [2c + (E − V)/c] Q,
Q′ = −Q/r − [(E − V)/c] P.

The dipole has vector potential **A** = μ×r/r³, and an electron of charge −1 acquires the energy operator α·**A**. Its expectation value contains the product of upper and lower components twice. Because **A** is perpendicular to r̂,

(σ·**A**)σ_r = iσ·(**A**×r̂),  **A**×r̂ = [r̂(μ·r̂) − μ]/r².

The factor i cancels the −i of the lower component. The angular average of r̂(μ·r̂) is μ/3, so the bracket averages to −2μ/3. For spin along μ the energy is therefore

W = −(4/3) μ ∫ PQ/r² dr = μI/(3c),  I ≡ −4c ∫ PQ/r² dr.

All that relativity changes for a given dipole is thus in I. For large c the first radial equation gives Q = (u′ − u/r)/(2c), where u is the Schrödinger radial function. Then

I = −2∫(uu′/r² − u²/r³)dr = −∫ d(u²/r²) = u′(0)² = 4π|ψ(0)|².

This is the Fermi contact coupling. Although its value is set at the origin, the integrand is spread out. With u ∝ r − Zr² near the nucleus, Q ∝ −Zr/(2c), and PQ/r² is constant there. The coupling is collected over a distance of order 1/Z.

**First estimate by scaling**

Close to the nucleus the Coulomb terms dominate the radial equations. Trying P = r^s and Q = qr^s with V = −Z/r gives s = 1 + ζq and q(s + 1) = −ζ. Eliminating q gives s² = 1 − ζ², so the regular solution has s = ρ. The integrand PQ/r² is no longer constant but grows inward as r^(2ρ−2).

Suppose that this law holds for r < 1/Z and that the integrand joins the Schrödinger value at r = 1/Z. With t = Zr, the enhancement is

F_est = ∫₀¹ t^(2ρ−2) dt = 1/(2ρ − 1).

For phosphorus ρ = 0.99399, and F_est = 1/0.98798 = 1.012. For bismuth ρ = 0.79571, and F_est = 1/0.59142 = 1.69. The coupling should change by a percent or so for phosphorus, and by a factor of order two for bismuth. The joining radius and the joining value were guesses, so a better number needs the full wave function.

**Exact solution at zero energy**

Set E = 0 and V = −Z/r:

P′ = P/r + (2c + ζ/r)Q,
Q′ = −Q/r − (ζ/r)P.

The second equation gives P = −(rQ′ + Q)/ζ, hence P′ = −(rQ″ + 2Q′)/ζ. Put both into the first:

−(rQ″ + Q′ − Q/r)/ζ = (2c + ζ/r)Q.

Multiply by −ζr and use cζ = Z and 1 − ζ² = ρ²:

r²Q″ + rQ′ + (2Zr − ρ²)Q = 0.

With x = √(8Zr) one has r d/dr = ½x d/dx. The equation, multiplied by 4, becomes

(x d/dx)²Q + (x² − 4ρ²)Q = 0,

which is Bessel's equation of order ν = 2ρ. The other solution grows as r^(−ρ) at the origin and cannot be normalized there when ρ > 1/2. The regular solution is

Q = C J_ν(x),  P = −(C/ζ)[½xJ_ν′(x) + J_ν(x)].

The Schrödinger equation at zero energy is u″ + (2Z/r)u = 0. Writing u = xw and changing to x turns it into Bessel's equation of order 1 for w, so u = a xJ₁(x).

*Equal outer amplitude.* At large x, J_ν → √(2/πx) cos(x − νπ/2 − π/4), so

P → (C/2ζ)√(2x/π) sin(x − πρ − π/4),
u → a√(2x/π) cos(x − 3π/4).

Q is smaller than P by a factor of order 2ζ/x, so the outer electron is nonrelativistic. Equal amplitudes mean |a| = |C|/(2ζ). The phases differ by π(1 − ρ), apart from an overall sign. This is a quantum defect, a shift of the outer oscillation, and it does not enter the amplitude comparison.

At small x, xJ₁ → x²/2 = 4Zr, so u′(0) = 4Za. The Schrödinger coupling is

I_S = 16Z²a² = 4Z²C²/ζ² = 4c²C².

*The Dirac coupling.* From r = x²/(8Z) follows dr/r² = 16Z dx/x³. Thus

∫PQ/r² dr = −(16ZC²/ζ) ∫₀^∞ [JJ′/(2x²) + J²/x³] dx.

In the first term JJ′ = ½(J²)′. Integration by parts gives

∫JJ′/(2x²)dx = ¼[J²/x²] + ½∫J²/x³dx.

At the origin J²/x² behaves as x^(4ρ−2), which vanishes for ρ > 1/2. It also vanishes at infinity. With M₃ = ∫J²/x³dx and Z/ζ = c, the integral is −24cC²M₃. The Dirac coupling is then I_D = 96c²C²M₃, and

F = I_D/I_S = 24M₃.

*The Bessel integral.* Let M₁ = ∫J²/x dx and K = ∫J′²/x dx, all from 0 to ∞. Bessel's equation reads x(xJ′)′ + (x² − ν²)J = 0. First multiply it by 2J′/x²:

x⁻²[(xJ′)²]′ + (1 − ν²/x²)(J²)′ = 0.

Integrating both terms by parts gives 2K − 2ν²M₃ = 0, so K = ν²M₃. The boundary terms vanish at the origin as x^(2ν−2), since ν > 1, and at infinity as 1/x. Next multiply Bessel's equation by J/x³. Its first term integrates to

∫x⁻²J(xJ′)′dx = −K + 2∫JJ′/x² dx = −K + 2M₃.

The whole equation then gives −K + 2M₃ + M₁ − ν²M₃ = 0, and with K = ν²M₃,

M₃ = M₁/[2(ν² − 1)].

For M₁, differentiate Bessel's equation with respect to its order and write J̇ = ∂J/∂ν:

x(xJ̇′)′ + (x² − ν²)J̇ = 2νJ.

Multiply this by J/x, and subtract the original equation multiplied by J̇/x:

[x(JJ̇′ − J̇J′)]′ = 2νJ²/x.

The bracket vanishes at the origin. At infinity, with phase θ = x − νπ/2 − π/4 and N = √(2/πx), the leading forms are J = N cosθ, J′ = −N sinθ, J̇ = (π/2)N sinθ and J̇′ = (π/2)N cosθ. The bracket tends to x(π/2)N² = 1. Hence M₁ = 1/(2ν), and

M₃ = 1/[4ν(ν² − 1)] = 1/[8ρ(4ρ² − 1)].

The Casimir factor is therefore

F = 3/[ρ(4ρ² − 1)],  ρ > 1/2.

For phosphorus, F = 3/(0.99399 × 2.95207) = 1.0224.

For bismuth, F = 3/(0.79571 × 1.53261) = 2.460.

Direct numerical integration of the radial equations, with the outer amplitudes matched, gives 1.0224 and 2.4600. The numerical output follows this text.

**Comparison of the estimate and the solution**

Since 4ρ² − 1 = (2ρ − 1)(2ρ + 1), the result splits into the estimate and a remainder:

F = F_est × 3/[ρ(2ρ + 1)].

The remainder is 1.010 for phosphorus and 1.455 for bismuth. It tends to 1 as ρ → 1 and reaches 3 at ρ = 1/2. The estimate therefore finds where F diverges and with what power of 2ρ − 1, both of which follow from the inward growth of the integrand. Close to ρ = 1/2, however, it is too small by a factor of 3. The strength of the inner solution and the shape of the integrand near r = 1/Z were only guessed, and the remainder corrects for both together.

For small ζ, 1/ρ ≈ 1 + ζ²/2 and 3/(4ρ² − 1) ≈ 1 + 4ζ²/3, so

F ≈ 1 + (11/6)ζ²,

whereas the estimate gives 1 + ζ². The expansion yields 1.0220 for phosphorus, which is adequate, but 1.67 for bismuth, where ζ = 0.606 is not small.

At ρ = 1/2, reached at Z = 118.7, the coupling diverges at the origin. This is a failure of the point model: a nucleus of finite size removes the singularity.

**A second case: the hydrogenic 1s state**

The condition of weak binding matters. The 1s state of a one-electron ion has

P ∝ r^ρ e^(−Zr),  Q = −ζP/(1 + ρ),  E = c²(ρ − 1),

as substitution in the radial equations confirms. Because ζ² = (1 − ρ)(1 + ρ), the large component holds a fraction (1 + ρ)/2 of the norm. The mean of 1/r² over P² is

∫r^(2ρ−2)e^(−2Zr)dr / ∫r^(2ρ)e^(−2Zr)dr = 4Z²/[2ρ(2ρ − 1)].

Therefore

I = 4c × ζ/(1 + ρ) × (1 + ρ)/2 × 4Z²/[2ρ(2ρ − 1)] = 4Z³/[ρ(2ρ − 1)].

The Schrödinger value is 4Z³. The enhancement, now between normalized states, is 1/[ρ(2ρ − 1)], or 1.018 for phosphorus and 2.125 for bismuth. These numbers belong to a tightly bound electron and should not be used for a donor.

**From the bare nucleus to a screened atom**

In the zero-energy solution, half of the coupling is first collected within 1.13 pm for phosphorus and 0.082 pm for bismuth. To see whether screening farther out spoils F, consider the model potential V = −Z_eff/r with

Z_eff = 1 + (Z − 1)/(1 + r/b)²,  b = 1.65 Z^(−1/3) bohr.

Here b is about 35 pm for phosphorus and 20 pm for bismuth.

A bound state also needs its outer amplitude. Semiclassically u ≈ Bk^(−1/2) sin(∫k dr) with k² = 2(E − V), so normalization gives ½B²∫dr/k = 1. The quantization rule ∫k dr ≈ πn, with a slowly varying offset, gives dn/dE ≈ (1/π)∫dr/k. Hence B² ≈ (2/π)dE/dn: the squared amplitude follows the level spacing. The ratio of I/(dE/dn) between the Dirac and Schrödinger states should then be close to F.

For the 6s state of phosphorus and the 9s state of bismuth in this potential, the computed ratios are 1.0209 and 2.422. They lie 0.15% and 1.5% below the respective F. The factor survives screening in this model, provided that the level spacing is counted separately.

That proviso is large for a heavy valence shell. In the same fixed potential, the full Dirac-to-Schrödinger ratio of I is 1.030 for phosphorus 3s and 3.36 for bismuth 6s. The bismuth ratio exceeds F by a further factor 3.356/2.460 = 1.36. Its 6s level also moves from −21.7 to −29.5 eV. The potential is neither fitted nor self-consistent, so these energies are not ionization energies. They show that multiplying a nonrelativistic atomic density by F need not give the whole relativistic effect.

**Donors in silicon**

In SI units the contact formula with the factor is

A = (2μ₀/3h) g μ_B g_N μ_N F|ψ(0)|²,

with the Dirac value g = 2. Here |ψ(0)|² is the Schrödinger density that has the same outer amplitude; the Dirac density of a point nucleus itself diverges at the origin. With g_N = μ/(Iμ_N), where I is now the nuclear spin, the constants combine to

A = 0.1184 MHz nm³ × g_N F|ψ(0)|².

As inputs, chosen near the values for the two donors in silicon, set A = 120 MHz, a moment of 1.13 μ_N and spin 1/2 for phosphorus, so g_N = 2.26, and A = 1500 MHz, a moment of 4.1 μ_N and spin 9/2 for bismuth, so g_N = 0.911. The inputs are rough; the third digit of the densities is kept only to make the effect of F visible. Then

P: F|ψ(0)|² = 120/(0.1184 × 2.26) ≈ 448 nm⁻³, |ψ(0)|² ≈ 448/1.0224 ≈ 438 nm⁻³.

Bi: F|ψ(0)|² = 1500/(0.1184 × 0.911) ≈ 13 900 nm⁻³, |ψ(0)|² ≈ 13 900/2.460 ≈ 5650 nm⁻³.

Without F, bismuth would seem to have 31 times the density of phosphorus; with it, the ratio is 12.9. Put the other way, at the fixed density 5650 nm⁻³ a bismuth donor with F = 1 would have A ≈ 610 MHz instead of 1500 MHz.

One assumption that real bismuth breaks is the point nucleus. The scaling estimate gives the share of the coupling collected inside a nuclear radius R as (ZR)^(2ρ−1), with R in bohr. For rough radii of 3.77 fm and 7.12 fm this is about 0.1% for phosphorus and 7% for bismuth. The estimate is low by a factor of about two: the full zero-energy solution for a point nucleus collects 0.2% and 13% inside these radii. Solving the Dirac equation for the model valence states with a uniformly charged sphere lowers I by 0.18% and 12.1%, respectively. Spreading the magnetization uniformly over the sphere takes off a further 0.06% and 2.3%. If these reductions are applied to F, it becomes 1.020 for phosphorus and 2.11 for bismuth. The inferred bismuth density rises from 5650 to about 6600 nm⁻³. A real nuclear moment is not a uniform magnetization, so the smaller correction is a guide to size.

For phosphorus a different omission can be larger than the relativistic effect itself. The outer electron polarizes the spins of the closed core through exchange. In the free ion P⁴⁺, with one 3s electron outside a neon-like core, unrestricted Hartree–Fock gives a spin density at the nucleus 11.4% above the restricted open-shell value. This is a net change, which also includes a small response of the 3s orbital itself. This calculation is nonrelativistic, leaves out electron correlation, and treats an ion instead of a donor in the crystal. It nevertheless warns that the 438 nm⁻³ is an effective spin density, not necessarily the density of the donor orbital alone.

Temperature, strain and the anisotropic mass of silicon act on the donor envelope. They can change |ψ(0)|² and hence A, but they do not enter F, which is fixed near the nucleus. For the point nucleus posed in the problem, the bismuth factor is 2.46, or 2.5 to two figures; for a nucleus of realistic size, 2.1 is the better working value within the sphere model.

Computed results

```
angular coefficient of Int PQ/r^2 dr: -1.3333
inverse fine-structure constant: 137.036
Z at which rho = 1/2: 118.7
P: Z = 15, Z alpha = 0.10946, rho = 0.99399
P: 4 rho^2 - 1 = 2.95207
P: Casimir factor F = 1.0224
P: F by direct integration = 1.0224
P: 1 + (11/6)(Z alpha)^2 = 1.0220
P: hydrogenic 1s enhancement = 1.0183
P: half-coupling radius = 1.130 pm
P: F from screened 6s per spacing = 1.0209
P: model 3s energy, Dirac = -20.08 eV
P: same, Schroedinger = -19.93 eV
P: full 3s coupling ratio = 1.0299
P: nuclear sphere radius = 3.77 fm
P: finite charge changes I by -0.18 %
P: spread moment, further -0.06 %
P: F with both corrections = 1.020
P: inputs A = 120 MHz, moment = 1.13 muN, I = 0.5
P: density if F = 1: 448 nm^-3
P: density with F: 438 nm^-3
P: A at that density if F = 1: 117 MHz
Bi: Z = 83, Z alpha = 0.60568, rho = 0.79571
Bi: 4 rho^2 - 1 = 1.53261
Bi: Casimir factor F = 2.4600
Bi: F by direct integration = 2.4600
Bi: 1 + (11/6)(Z alpha)^2 = 1.6726
Bi: hydrogenic 1s enhancement = 2.1250
Bi: half-coupling radius = 0.082 pm
Bi: F from screened 9s per spacing = 2.4219
Bi: model 6s energy, Dirac = -29.47 eV
Bi: same, Schroedinger = -21.72 eV
Bi: full 6s coupling ratio = 3.3564
Bi: nuclear sphere radius = 7.12 fm
Bi: finite charge changes I by -12.08 %
Bi: spread moment, further -2.26 %
Bi: F with both corrections = 2.114
Bi: inputs A = 1500 MHz, moment = 4.1 muN, I = 4.5
Bi: density if F = 1: 13900 nm^-3
Bi: density with F: 5650 nm^-3
Bi: A at that density if F = 1: 610 MHz
Bi/P density ratio if F = 1: 31.0
Bi/P density ratio with F: 12.9
P4+ 3s core polarization (UHF against ROHF): 11.4 %
```
